# In-Plane Lattice Constant of a Free-Standing Coherent Superlattice: test program

```python
# Result under test: a free-standing coherent stack of (001) cubic layers has
#   a = sum(M h a_i) / sum(M h),  M = C11 + C12 - 2 C12^2 / C11,
# to first order in misfit. a_i: relaxed lattice constant (nm), h: relaxed
# thickness (nm), M: biaxial modulus (GPa), C11 and C12: stiffnesses (GPa).
# Useful units: GPa nm = N/m and GPa nm^2 = nN.
import numpy as np
from scipy.optimize import brentq, fsolve


def biaxial_modulus(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def weighted_mean(a0, modulus, h):
    return np.average(a0, weights=np.asarray(modulus) * np.asarray(h))


def minimize_elastic_energy(a0, c11, c12, h):
    """Minimize the full quadratic energy over a and every normal strain."""
    n = len(a0)

    def strain(x, i):
        e = x[0] / a0[i] - 1
        return np.array([e, e, x[i + 1]])

    stiffness = [np.full((3, 3), c12[i]) + (c11[i] - c12[i]) * np.eye(3)
                 for i in range(n)]

    def residual(x):
        return np.concatenate([
            np.sqrt(a0[i]**2 * h[i])
            * (np.linalg.cholesky(stiffness[i]).T @ strain(x, i))
            for i in range(n)])

    origin = residual(np.zeros(n + 1))
    matrix = np.column_stack([residual(v) - origin for v in np.eye(n + 1)])
    x = np.linalg.lstsq(matrix, -origin, rcond=None)[0]
    stress = np.array([stiffness[i] @ strain(x, i) for i in range(n)])
    return x[0], stress


# Close-packed cubic crystal with nearest-neighbour Morse bonds.
STEEPNESS = 4.0  # Morse decay constant times relaxed bond length


def morse_gradient(a, c, a0, bond_stiffness):
    """Derivatives of energy per cubic cell with respect to a and c."""
    r0 = a0 / np.sqrt(2)
    decay = STEEPNESS / r0

    def slope(r):
        y = np.exp(-decay * (r - r0))
        return bond_stiffness / decay * (y - y**2)

    r_in = a / np.sqrt(2)
    r_out = np.sqrt(a**2 + c**2) / 2
    grad_a = 8 * slope(r_in) / np.sqrt(2) + 4 * slope(r_out) * a / r_out
    grad_c = 4 * slope(r_out) * c / r_out
    return np.array([grad_a, grad_c])


def morse_modulus(a0, bond_stiffness):
    d = 1e-5 * a0
    change = (morse_gradient(a0, a0 + d, a0, bond_stiffness)
              - morse_gradient(a0, a0 - d, a0, bond_stiffness)) / (2 * d)
    return biaxial_modulus(change[1] / a0, change[0] / (2 * a0))


def morse_superlattice(a0, bond_stiffness, h):
    def equations(x):
        g = np.array([morse_gradient(x[0], x[i + 1], a0[i],
                                     bond_stiffness[i])
                      for i in range(len(a0))])
        return np.r_[np.sum(np.asarray(h) / a0 * g[:, 0]), g[:, 1]]

    x = fsolve(equations, np.r_[np.mean(a0), a0], xtol=1e-13)
    assert np.max(np.abs(equations(x))) < 1e-8 * np.max(bond_stiffness)
    return x[0]


# Rough typical inputs: CdTe, ZnTe and a linearly interpolated alloy.
# Columns: lattice constant (nm), C11 (GPa), C12 (GPa), expansion (1/K).
cdte = np.array([0.648, 54.0, 37.0, 5e-6])
znte = np.array([0.610, 71.0, 41.0, 8e-6])
zn_fraction = 0.5


def alloy(x):
    return (1 - x) * cdte + x * znte


layers = np.array([cdte, alloy(zn_fraction)])
a0, c11, c12, expansion = layers.T
h = np.array([2.0, 3.0])
periods = 20
M = biaxial_modulus(c11, c12)
K = M * h
weights = K / K.sum()
a_par = weighted_mean(a0, M, h)
thickness_mean = np.average(a0, weights=h)
strain = a_par / a0 - 1
normal_strain = -2 * c12 / c11 * strain
cell_force = K * (a_par - a0)
misfit = (a0[0] - a0[1]) / a0[1]

# Full elastic minimization, for two layers and for three unlike layers.
a_min, stress = minimize_elastic_energy(a0, c11, c12, h)
assert abs(a_min - a_par) < 1e-11
assert np.max(np.abs(stress[:, 2])) < 1e-9
assert np.allclose(stress[:, 0] * a0 * h, cell_force, atol=1e-9)
assert abs(np.sum(stress[:, 0] * a0 * h)) < 1e-9
three = np.array([cdte, alloy(zn_fraction), znte])
h3 = np.array([2.0, 3.0, 1.5])
a_three, _ = minimize_elastic_energy(three[:, 0], three[:, 1],
                                     three[:, 2], h3)
M3 = biaxial_modulus(three[:, 1], three[:, 2])
assert abs(a_three - weighted_mean(three[:, 0], M3, h3)) < 1e-11

# Force per relaxed width gives a different mean at second order.
a_width = brentq(lambda a: np.sum(K * (a / a0 - 1)), min(a0), max(a0),
                 xtol=1e-14)
mean_gap = (weights[0] * weights[1] * (a0[0] - a0[1])**2
            / (weights[0] * a0[1] + weights[1] * a0[0]))
assert abs(a_par - a_width - mean_gap) < 1e-11

# Anharmonic crystals with fixed bond-stiffness ratio and equal thicknesses.
table = []
for f in (0.04, 0.02, 0.01, 0.005):
    test_a = np.array([1.0, 1.0 + f])
    test_k = np.array([3.0, 1.0])
    test_M = [morse_modulus(a, k) for a, k in zip(test_a, test_k)]
    actual = morse_superlattice(test_a, test_k, np.ones(2))
    table.append((f, test_M[0] / test_M[1],
                  actual - weighted_mean(test_a, test_M, np.ones(2)),
                  actual - test_a.mean()))
assert abs(table[-2][2] / table[-1][2] - 4) < 0.4
assert abs(table[-2][3] / table[-1][3] - 2) < 0.2
assert abs(table[-1][2]) < 0.1 * abs(table[-1][3])


# In one alloy family the modulus correction is second order in composition.
def modulus_correction(x):
    pair = np.array([cdte, alloy(x)])
    modulus = biaxial_modulus(pair[:, 1], pair[:, 2])
    return (weighted_mean(pair[:, 0], modulus, h)
            - np.average(pair[:, 0], weights=h))


family_ratio = modulus_correction(0.02) / modulus_correction(0.01)
assert abs(family_ratio - 4) < 0.05

# Anharmonic estimate with the example's lattice constants and moduli.
bond_k = M * a0 / 2
assert np.allclose([morse_modulus(a, k) for a, k in zip(a0, bond_k)], M,
                   rtol=1e-6)
anharmonic_shift = morse_superlattice(a0, bond_k, h) - a_par


def morse_pressure(a):
    return -np.sum(morse_gradient(a, a, a0[0], bond_k[0])) / (3 * a**2)


d = 1e-4 * a0[0]
p_minus, p_zero, p_plus = [morse_pressure(a0[0] + s * d) for s in (-1, 0, 1)]
p_first = (p_plus - p_minus) / (2 * d)
p_second = (p_plus - 2 * p_zero + p_minus) / d**2
bulk_derivative = -(1 + a0[0] * p_second / p_first) / 3


# Bending into a dome: minimize stack energy using a strain linear in height
# and equal in both in-plane directions. A wide sheet tends to roll instead.
def bend(n):
    z, w, target = [], [], []
    bottom = 0.0
    for _ in range(n):
        for i in range(2):
            for side in (-1, 1):
                z.append(bottom + h[i] / 2 * (1 + side / np.sqrt(3)))
                w.append(K[i] / 2)
                target.append(a0[i] / a_par - 1)
            bottom += h[i]
    z, w, target = map(np.array, (z, w, target))
    root = np.sqrt(w)
    matrix = np.column_stack([np.ones_like(z), z]) * root[:, None]
    offset, slope = np.linalg.lstsq(matrix, target * root, rcond=None)[0]
    centre = np.average(z, weights=w)
    faces = offset + slope * np.array([0.0, bottom])
    return slope, offset + slope * centre, faces


period = h.sum()
moment = abs(K[0] * (a0[0] / a_par - 1)) * period / 2
rigidity = np.sum(M * h**3) / 12 + K[0] * K[1] / K.sum() * period**2 / 4
for n in (1, 2, 5, periods):
    slope, centre_strain, faces = bend(n)
    predicted = n * moment / (n * rigidity
                              + K.sum() * period**2 * (n**3 - n) / 12)
    assert abs(abs(slope) / predicted - 1) < 1e-8
    assert abs(centre_strain) < 1e-11
curvature_ratio = abs(bend(40)[0] / bend(80)[0])
assert abs(curvature_ratio - 4) < 0.02
bending_shift = a_par * np.max(np.abs(faces))

# Other neglected effects, using assumed rough sizes.
heating = 100.0
hot_shift = weighted_mean(a0 * (1 + expansion * heating), M, h) - a_par
interface_stress = 0.1
surface_stress = 1.0
interface_shift = -a_par * 2 * interface_stress / K.sum()
surface_shift = -a_par * 2 * surface_stress / (periods * K.sum())


# Critical thickness: layer force on a 60-degree dislocation = line tension.
# This isotropic estimate uses one interface and a core cutoff of one Burgers
# vector; it is only a guide for layers a few nanometres thick.
def critical_thickness(i):
    burgers = a0[i] / np.sqrt(2)
    poisson = c12[i] / (c11[i] + c12[i])
    shear = M[i] * (1 - poisson) / (2 * (1 + poisson))

    def excess(t):
        drive = M[i] * abs(strain[i]) * t * burgers * 0.5
        tension = (shear * burgers**2 * (1 - poisson / 4)
                   / (4 * np.pi * (1 - poisson))
                   * (np.log(t / burgers) + 1))
        return drive - tension

    return brentq(excess, burgers, 200.0)


critical = [critical_thickness(i) for i in range(2)]
assert all(h < critical)

print("Rough material inputs; alloy interpolated linearly")
print(f"Zn fraction in alloy: {zn_fraction:.2f}")
print(f"ZnTe: a = {znte[0]:.3f} nm, C11 = {znte[1]:.1f} GPa, "
      f"C12 = {znte[2]:.1f} GPa")
for i, name in enumerate(("CdTe", "alloy")):
    print(f"{name}: a = {a0[i]:.3f} nm, h = {h[i]:.1f} nm")
    print(f"{name}: C11 = {c11[i]:.1f} GPa, C12 = {c12[i]:.1f} GPa")
    print(f"{name}: biaxial modulus M = {M[i]:.2f} GPa")
    print(f"{name}: M h = {K[i]:.2f} N/m, weight = {weights[i]:.4f}")
    print(f"{name}: in-plane strain = {100*strain[i]:.3f} %")
    print(f"{name}: normal strain = {100*normal_strain[i]:.3f} %")
    print(f"{name}: nominal stress = {stress[i, 0]:.4f} GPa")
    print(f"{name}: force per cell column = {cell_force[i]:.4f} nN")
    print(f"{name}: critical thickness estimate = {critical[i]:.1f} nm")
print(f"Misfit relative to alloy: {100*misfit:.2f} %")
print(f"Sum of M h: {K.sum():.2f} N/m")
print(f"Modulus-weighted a: {a_par:.5f} nm = {10*a_par:.4f} angstrom")
print(f"Full energy minimum a: {a_min:.5f} nm")
print(f"Thickness-only mean: {thickness_mean:.5f} nm")
print(f"Modulus correction: {a_par-thickness_mean:.5f} nm")
print(f"Arithmetic minus harmonic mean: {mean_gap:.6f} nm")
print(f"Three-layer test a: {a_three:.5f} nm")
print("Morse test: relaxed a of first layer = 1, equal thicknesses")
for f, ratio, error, thickness_error in table:
    print(f"misfit {100*f:.1f} %, M ratio {ratio:.3f}: errors "
          f"weighted {error:.3e}, thickness {thickness_error:.3e}")
print(f"Alloy correction ratio on doubling Zn fraction: {family_ratio:.3f}")
print(f"Morse steepness: {STEEPNESS:.1f} (dimensionless)")
print(f"Morse bulk-modulus pressure derivative: {bulk_derivative:.2f}")
print(f"Anharmonic shift estimate: {anharmonic_shift:.5f} nm")
print(f"Periods: {periods}, total thickness: {periods*period:.0f} nm")
print(f"Dome bending radius: {1e-3/abs(slope):.1f} micrometre")
print(f"Largest bending shift at a face: {bending_shift:.5f} nm")
print(f"Curvature ratio, 40 to 80 periods: {curvature_ratio:.3f}")
print(f"Expansion: CdTe {expansion[0]:.1e}, alloy {expansion[1]:.1e} 1/K")
print(f"Shift on heating by {heating:.0f} K: {hot_shift:.5f} nm")
print(f"Assumed interface stress: {interface_stress:.1f} N/m each")
print(f"Interface-stress shift: {interface_shift:.5f} nm")
print(f"Assumed outer surface stress: {surface_stress:.1f} N/m each")
print(f"Outer-surface shift: {surface_shift:.5f} nm")
print("PASS")
```

Printed output:

```
Rough material inputs; alloy interpolated linearly
Zn fraction in alloy: 0.50
ZnTe: a = 0.610 nm, C11 = 71.0 GPa, C12 = 41.0 GPa
CdTe: a = 0.648 nm, h = 2.0 nm
CdTe: C11 = 54.0 GPa, C12 = 37.0 GPa
CdTe: biaxial modulus M = 40.30 GPa
CdTe: M h = 80.59 N/m, weight = 0.3371
CdTe: in-plane strain = -1.944 %
CdTe: normal strain = 2.664 %
CdTe: nominal stress = -0.7832 GPa
CdTe: force per cell column = -1.0151 nN
CdTe: critical thickness estimate = 3.7 nm
alloy: a = 0.629 nm, h = 3.0 nm
alloy: C11 = 62.5 GPa, C12 = 39.0 GPa
alloy: biaxial modulus M = 52.83 GPa
alloy: M h = 158.48 N/m, weight = 0.6629
alloy: in-plane strain = 1.018 %
alloy: normal strain = -1.271 %
alloy: nominal stress = 0.5379 GPa
alloy: force per cell column = 1.0151 nN
alloy: critical thickness estimate = 9.1 nm
Misfit relative to alloy: 3.02 %
Sum of M h: 239.08 N/m
Modulus-weighted a: 0.63540 nm = 6.3540 angstrom
Full energy minimum a: 0.63540 nm
Thickness-only mean: 0.63660 nm
Modulus correction: -0.00120 nm
Arithmetic minus harmonic mean: 0.000126 nm
Three-layer test a: 0.62807 nm
Morse test: relaxed a of first layer = 1, equal thicknesses
misfit 4.0 %, M ratio 3.120: errors weighted 1.820e-03, thickness -8.471e-03
misfit 2.0 %, M ratio 3.060: errors weighted 4.527e-04, thickness -4.621e-03
misfit 1.0 %, M ratio 3.030: errors weighted 1.128e-04, thickness -2.406e-03
misfit 0.5 %, M ratio 3.015: errors weighted 2.817e-05, thickness -1.227e-03
Alloy correction ratio on doubling Zn fraction: 3.981
Morse steepness: 4.0 (dimensionless)
Morse bulk-modulus pressure derivative: 5.00
Anharmonic shift estimate: 0.00078 nm
Periods: 20, total thickness: 100 nm
Dome bending radius: 49.9 micrometre
Largest bending shift at a face: 0.00064 nm
Curvature ratio, 40 to 80 periods: 4.000
Expansion: CdTe 5.0e-06, alloy 6.5e-06 1/K
Shift on heating by 100 K: 0.00038 nm
Assumed interface stress: 0.1 N/m each
Interface-stress shift: -0.00053 nm
Assumed outer surface stress: 1.0 N/m each
Outer-surface shift: -0.00027 nm
PASS
```
